# Hopf Condition for an S-Shaped Threshold Switch with One Relaxation Variable: a numerical check

```python
"""Hopf condition of an S-type threshold switch with one internal variable.

Circuit: C dV/dt = (V0-V)/RL - I(V,T);  Cth dT/dt = V*I - (T-Ta)/Rth.
Result under test, on the negative-resistance branch and for RL > |r0|:
  C_H = (tau/|r0|) * (1 + 1/(RL*g_inf)),
the equilibrium being unstable for C > C_H.
  r0    static slope dV/dI          g_inf  dI/dV at fixed temperature
  tau   relaxation time of T at fixed current
  f_T   growth rate of T at fixed voltage
The example has rough round parameters in the regime of a thin NbO2 film.
SI units inside, except energies in eV; simulated time is in ns.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import odeint, solve_ivp
from scipy.optimize import brentq, minimize_scalar

kB = const.k / const.e
width, thick = 40e-9, 20e-9
area = width**2
Ea, eps_r, sigma0 = 0.25, 40.0, 5.0e4
kappa, heat_vol, R_int = 1.5, 3.0e6, 1.0e-8
Ta, T_op, RL = 300.0, 450.0, 20e3
G_pre = sigma0 * area / thick
pf = math.sqrt(const.e / (math.pi * const.epsilon_0 * eps_r * thick))
Cth = heat_vol * area * thick


def thermal_resistance(k):
    """Mean temperature rise per watt: uniform heating, two interfaces."""
    return thick / (12 * k * area) + R_int / (2 * area)


Rth = thermal_resistance(kappa)


def current(V, T):
    barrier = Ea - pf * math.sqrt(max(V, 0.0))
    return G_pre * V * math.exp(-barrier / (kB * T))


def steady(T, R=Rth, amb=Ta):
    V = brentq(lambda v: v * current(v, T) - (T - amb) / R, 0.0, 5.0,
               xtol=1e-15, rtol=1e-14)
    return V, current(V, T)


def partials(T, R=Rth, amb=Ta):
    """Analytic g_inf, dI/dT, f_V, f_T and static conductance g0."""
    V, I = steady(T, R, amb)
    low = pf * math.sqrt(V)
    g = I / V * (1 + low / (2 * kB * T))
    i_T = I * (Ea - low) / (kB * T**2)
    f_V = (I + V * g) / Cth
    f_T = (V * i_T - 1 / R) / Cth
    return g, i_T, f_V, f_T, g - i_T * f_V / f_T


def hopf_capacitance(T, R=Rth, amb=Ta):
    g, _, _, f_T, _ = partials(T, R, amb)
    return (1 / RL + g) / f_T


V_op, I_op = steady(T_op)
V0 = V_op + RL * I_op
g_inf, i_T, f_V, f_T, g0 = partials(T_op)
r0 = 1 / g0
tau = -g_inf / (f_T * g0)
C_H = tau / abs(r0) * (1 + 1 / (RL * g_inf))
w_H = f_T * math.sqrt((abs(g0) - 1 / RL) / (g_inf + 1 / RL))
assert f_T > 0 and g0 < 0 and RL > abs(r0)


def rhs(y, t, C, load, bias):
    V, T = y
    I = current(V, T)
    return [1e-9 * ((bias - V) / load - I) / C,
            1e-9 * (V * I - (T - Ta) / Rth) / Cth]


def numeric_jacobian(C, load=RL):
    """Central differences of the full equations, in 1/s."""
    bias = V_op + load * I_op
    J = np.zeros((2, 2))
    for k, h in enumerate((1e-5, 1e-2)):
        up, dn = [V_op, T_op], [V_op, T_op]
        up[k] += h
        dn[k] -= h
        J[:, k] = (np.array(rhs(up, 0, C, load, bias))
                   - np.array(rhs(dn, 0, C, load, bias))) / (2 * h) * 1e9
    return J


def top_rate(J):
    return np.linalg.eigvals(J).real.max()


# Terminal quantities obtained without the analytic partial derivatives
Vp, Ip = steady(T_op + 0.05)
Vm, Im = steady(T_op - 0.05)
r0_num = (Vp - Vm) / (Ip - Im)
g_num = (current(V_op + 1e-5, T_op) - current(V_op - 1e-5, T_op)) / 2e-5


def current_clamp(t, y):
    T = T_op + y[0]
    V = brentq(lambda v: current(v, T) - I_op, 0.05, 4.0,
               xtol=1e-15, rtol=1e-14)
    return [1e-9 * (I_op * V - (T - Ta) / Rth) / Cth]


relax = solve_ivp(current_clamp, (0, 0.5), [0.02], rtol=1e-9, atol=1e-11)
tau_num = 0.5e-9 / math.log(0.02 / relax.y[0, -1])
assert abs(r0_num / r0 - 1) < 1e-4
assert abs(tau_num / tau - 1) < 2e-3
C_terminal = tau_num / abs(r0_num) * (1 + 1 / (RL * g_num))
C_eigen = brentq(lambda c: top_rate(numeric_jacobian(c)),
                 0.3 * C_H, 3 * C_H, xtol=1e-22)
assert abs(C_terminal / C_eigen - 1) < 2e-3
w_eigen = np.abs(np.linalg.eigvals(numeric_jacobian(C_eigen)).imag).max()
assert abs(w_eigen / w_H - 1) < 1e-4

# Small load: saddle for every capacitance
for ratio in (0.01, 0.5, 1.0, 5.0, 100.0):
    ev = np.linalg.eigvals(numeric_jacobian(ratio * C_H, 0.9 * abs(r0)))
    assert abs(ev.imag).max() == 0 and ev.real.min() < 0 < ev.real.max()
assert top_rate(numeric_jacobian(0.01 * C_H, 1.1 * abs(r0))) < 0

# One-pole impedance against the response of the two device equations
J1 = numeric_jacobian(C_H)
i_T_num = -J1[0, 1] * C_H
for w in (0.1 / tau, 1 / tau, 5 / tau):
    s = 1j * w
    Z_direct = 1 / (g_num + i_T_num * J1[1, 0] / (s - J1[1, 1]))
    Z_form = (r0_num + s * tau_num / g_num) / (1 + s * tau_num)
    assert abs(Z_direct / Z_form - 1) < 5e-3
w_neg = math.sqrt(abs(r0) * g_inf) / tau
Z_edge = 1 / (g_num + i_T_num * J1[1, 0] / (1j * w_neg - J1[1, 1]))
assert abs(Z_edge.real) < 1e-3 * abs(Z_edge)

# Voltage folds are the zeros of the voltage-clamped rate
T_fold = brentq(lambda T: partials(T)[3], 320, 450)
T_fold2 = brentq(lambda T: partials(T)[3], 1000, 4000)
peak = minimize_scalar(lambda T: -steady(T)[0], bounds=(320, 450),
                       method="bounded", options={"xatol": 1e-5})
assert abs(peak.x - T_fold) < 0.05
V_th, I_th = steady(T_fold)

# A single equilibrium on the chosen load line
scan = [steady(T) for T in np.linspace(300.5, 4000, 1500)]
assert np.all(np.diff([v + RL * i for v, i in scan]) > 0)
assert pf * math.sqrt(V0) < Ea

# Growth and decay of a small disturbance in the nonlinear equations
for ratio in (0.9, 1.1):
    C = ratio * C_H
    alpha = 0.5 * f_T * (1 - 1 / ratio)
    freq = math.sqrt(f_T * (abs(g0) - 1 / RL) / C - alpha**2)
    t_end = 3 * 2 * math.pi / freq
    start = np.array([1e-4, 0.05])
    end = odeint(rhs, start + [V_op, T_op], [0, t_end * 1e9],
                 args=(C, RL, V0), rtol=1e-11, atol=1e-12,
                 mxstep=200000)[-1] - [V_op, T_op]
    assert np.allclose(end / start, math.exp(alpha * t_end), rtol=2e-2)


def settled(ratio, start, t_end=2500.0):
    """Late motion: swing of V, extremes of T, frequency, mean rates."""
    C = ratio * C_H
    t = np.concatenate(([0.0], np.linspace(t_end - 60, t_end, 12001)))
    V, T = odeint(rhs, start, t, args=(C, RL, V0), rtol=1e-8,
                  atol=1e-9, mxstep=2000000)[1:].T
    t = t[1:]
    out = {"swing": np.ptp(V), "Tmax": T.max(), "Tmin": T.min(),
           "freq": 0.0}
    up = np.where((V[:-1] < V_op) & (V[1:] >= V_op))[0]
    if out["swing"] > 1e-3 and len(up) > 1:
        out["freq"] = (len(up) - 1) / (t[up[-1]] - t[up[0]]) * 1e9
        part = slice(up[0], up[-1])
        v, x = V[part], T[part]
        low = pf * np.sqrt(v)
        I = G_pre * v * np.exp(-(Ea - low) / (kB * x))
        rate = (v * I * (Ea - low) / (kB * x**2) - 1 / Rth) / Cth
        g = I / v * (1 + low / (2 * kB * x))
        out["mean_fT"] = rate.mean()
        out["mean_trace"] = (rate - (1 / RL + g) / C).mean()
    return out


ratios = (0.80, 0.90, 0.97, 1.03, 1.20, 3.00)
cycles = {q: settled(q, [0.0, Ta]) for q in ratios}
small = settled(1.20, [V_op + 1e-4, T_op])
assert small["freq"] > 0 and cycles[1.20]["freq"] > 0
assert abs(small["swing"] / cycles[1.20]["swing"] - 1) < 1e-2
assert small["mean_trace"] < 0

# Lateral filament: parallel strips sharing one voltage, insulated sides
D = kappa / heat_vol


def strip_rate(w, n=60):
    C = 0.5 * C_H
    lap = -2 * np.eye(n) + np.eye(n, k=1) + np.eye(n, k=-1)
    lap[0, 0] = lap[-1, -1] = -1
    J = np.zeros((n + 1, n + 1))
    J[0, 0] = -(1 / RL + g_inf) / C
    J[0, 1:] = -i_T / (n * C)
    J[1:, 0] = f_V
    J[1:, 1:] = f_T * np.eye(n) + D * (n / w)**2 * lap
    return top_rate(J)


w_crit = math.pi * math.sqrt(D / f_T)
w_strip = brentq(strip_rate, 0.5 * w_crit, 2 * w_crit, xtol=1e-13)
assert abs(w_strip / w_crit - 1) < 2e-3
lateral_loss = D * (math.pi / width)**2


def layered(k, n=24):
    """Hopf capacitance with temperature resolved through the thickness,
    at the same current; layers are in series."""
    dz = thick / n
    link = k * area / dz
    end = 1 / (R_int / area + dz / (2 * k * area))
    K = link * (-2 * np.eye(n) + np.eye(n, k=1) + np.eye(n, k=-1))
    K[0, 0] = K[-1, -1] = -link - end
    source = np.zeros(n)
    source[0] = source[-1] = end * Ta
    slope = pf * math.sqrt(thick)

    def layer(T):
        u = np.full(n, math.log(V_op / thick))
        for _ in range(40):
            low = slope * np.exp(u / 2)
            miss = (math.log(sigma0 * area / I_op) + u
                    - (Ea - low) / (kB * T))
            u = u - miss / (1 + low / (2 * kB * T))
        low = slope * np.exp(u / 2)
        m = 1 + low / (2 * kB * T)
        v = np.exp(u) * dz
        return v, v / (I_op * m), -v * (Ea - low) / (kB * T**2) / m

    T = np.full(n, T_op)
    for _ in range(40):
        v, v_i, v_T = layer(T)
        residual = I_op * v + K @ T + source
        T = T - np.linalg.solve(np.diag(I_op * v_T) + K, residual)
    v, v_i, v_T = layer(T)
    balance = I_op * v + K @ T + source
    assert abs(balance).max() < 1e-6 * I_op * v.sum()
    S = v_i.sum()
    cell = Cth / n

    def rate(C):
        J = np.zeros((n + 1, n + 1))
        J[0, 0] = -(1 / RL + 1 / S) / C
        J[0, 1:] = v_T / (S * C)
        drive = (v + I_op * v_i) / cell
        J[1:, 0] = drive / S
        J[1:, 1:] = ((np.diag(I_op * v_T) + K) / cell
                     - np.outer(drive, v_T) / S)
        return top_rate(J)

    return brentq(rate, 0.1 * C_H, 10 * C_H, xtol=1e-21), T, v.sum()


# A very good heat conductor must bring the layered model to the lumped one
k_big = 1000 * kappa
R_big = thermal_resistance(k_big)
T_big = brentq(lambda T: steady(T, R_big)[1] - I_op, 310, 700)
assert abs(layered(k_big)[0] / hopf_capacitance(T_big, R_big) - 1) < 1e-2
C_lay, T_lay, V_lay = layered(kappa)

T_noise = math.sqrt(const.k * T_op**2 / Cth)
amb_hot = 358.15
T_hot = brentq(lambda T: sum(np.array(steady(T, Rth, amb_hot)) * [1, RL])
               - V0, amb_hot + 0.01, 2000)
hot = partials(T_hot, Rth, amb_hot)
C_hot = hopf_capacitance(T_hot, Rth, amb_hot)

print(f"side, thickness: {width*1e9:.0f}, {thick*1e9:.0f} nm")
print(f"activation energy: {Ea:.2f} eV; permittivity: {eps_r:.0f}")
print(f"conductivity prefactor: {sigma0/100:.0f} S/cm")
print(f"heat conductivity: {kappa:.1f} W/(m K)")
print(f"heat capacity: {heat_vol/1e6:.1f} J/(cm3 K)")
print(f"interface resistance: {R_int:.1e} m2 K/W")
print(f"conductance prefactor: {G_pre*1e3:.3f} mS")
print(f"barrier lowering at 1 V: {pf:.5f} eV")
print(f"thermal resistance: {Rth/1e6:.4f} K/uW")
print(f"thermal capacitance: {Cth*1e18:.2f} aJ/K")
print(f"Rth*Cth: {Rth*Cth*1e9:.4f} ns")
print(f"ambient, operating T: {Ta:.0f}, {T_op:.0f} K")
print(f"threshold fold: {T_fold:.1f} K, {V_th:.4f} V, {I_th*1e6:.2f} uA")
print(f"upper fold of model: {T_fold2:.0f} K")
print(f"operating V, I: {V_op:.4f} V, {I_op*1e6:.3f} uA")
print(f"operating field: {V_op/thick/1e8:.3f} MV/cm")
print(f"load, bias: {RL/1e3:.0f} kOhm, {V0:.4f} V")
print(f"g_inf: {g_inf*1e6:.3f} uS")
print(f"dI/dT: {i_T*1e6:.4f} uA/K")
print(f"f_V: {f_V*1e-9:.2f} K/(V ns)")
print(f"f_T: {f_T*1e-9:.4f} 1/ns")
print(f"g0, r0: {g0*1e6:.2f} uS, {r0/1e3:.4f} kOhm")
print(f"tau formula, simulated: {tau*1e9:.5f}, {tau_num*1e9:.5f} ns")
print(f"C_H formula: {C_H*1e15:.3f} fF")
print(f"C_H terminal data: {C_terminal*1e15:.3f} fF")
print(f"C_H eigenvalues: {C_eigen*1e15:.3f} fF")
print(f"Hopf frequency: {w_H/2/math.pi/1e6:.2f} MHz")
print(f"Re Z < 0 below: {w_neg/2/math.pi/1e6:.2f} MHz")
print("power-on runs: C/C_H, swing V, Tmin K, Tmax K, MHz (0=rest)")
for q in ratios:
    c = cycles[q]
    print(f"  {q:.2f} {c['swing']:.4f} {c['Tmin']:.1f} "
          f"{c['Tmax']:.1f} {c['freq']/1e6:.1f}")
print(f"swing at 1.20 C_H, small start: {small['swing']:.4f} V")
print(f"filament width formula: {w_crit*1e9:.2f} nm")
print(f"filament width strips: {w_strip*1e9:.2f} nm")
print(f"lateral loss D q^2: {lateral_loss*1e-9:.3f} 1/ns")
print(f"mean f_T on 1.20 cycle: {small['mean_fT']*1e-9:.3f} 1/ns")
print(f"layered C_H: {C_lay*1e15:.2f} fF; voltage {V_lay:.4f} V")
print(f"layered T edge, centre: {T_lay[0]:.1f}, {T_lay[12]:.1f} K")
print(f"rms thermal fluctuation without electrical feedback: {T_noise:.3f} K")
print(f"ambient {amb_hot:.2f} K: T {T_hot:.1f} K, "
      f"f_T {hot[3]*1e-9:.4f} 1/ns")
print(f"  C_H there (negative = none): {C_hot*1e15:.1f} fF")
print("success")
```

It prints:

```
side, thickness: 40, 20 nm
activation energy: 0.25 eV; permittivity: 40
conductivity prefactor: 500 S/cm
heat conductivity: 1.5 W/(m K)
heat capacity: 3.0 J/(cm3 K)
interface resistance: 1.0e-08 m2 K/W
conductance prefactor: 4.000 mS
barrier lowering at 1 V: 0.08485 eV
thermal resistance: 3.8194 K/uW
thermal capacitance: 96.00 aJ/K
Rth*Cth: 0.3667 ns
ambient, operating T: 300, 450 K
threshold fold: 370.5 K, 0.9397 V, 19.65 uA
upper fold of model: 1797 K
operating V, I: 0.8877 V, 44.240 uA
operating field: 0.444 MV/cm
load, bias: 20 kOhm, 1.7725 V
g_inf: 101.208 uS
dI/dT: 0.4311 uA/K
f_V: 1396.71 K/(V ns)
f_T: 1.2594 1/ns
g0, r0: -376.93 uS, -2.6530 kOhm
tau formula, simulated: 0.21320, 0.21321 ns
C_H formula: 120.065 fF
C_H terminal data: 120.067 fF
C_H eigenvalues: 120.065 fF
Hopf frequency: 294.73 MHz
Re Z < 0 below: 386.81 MHz
power-on runs: C/C_H, swing V, Tmin K, Tmax K, MHz (0=rest)
  0.80 0.0000 450.0 450.0 0.0
  0.90 0.0000 450.0 450.0 0.0
  0.97 0.0000 450.0 450.0 0.0
  1.03 0.1486 407.8 502.4 289.2
  1.20 0.3382 362.2 600.9 262.1
  3.00 0.5914 310.8 1070.2 136.1
swing at 1.20 C_H, small start: 0.3382 V
filament width formula: 62.60 nm
filament width strips: 62.59 nm
lateral loss D q^2: 3.084 1/ns
mean f_T on 1.20 cycle: 0.863 1/ns
layered C_H: 122.90 fF; voltage 0.8902 V
layered T edge, centre: 426.5, 462.8 K
rms thermal fluctuation without electrical feedback: 0.171 K
ambient 358.15 K: T 504.4 K, f_T 0.4873 1/ns
  C_H there (negative = none): 362.5 fF
success
```
